# Grey-Emitter Temperature from the Current Ratio of Two Photovoltaic Cells: test program

```python
"""
Result under test: the temperature T of a grey emitter follows uniquely from the
ratio R = J2/J1 of two short-circuit current densities, without emissivity or the
shared view factor, if cell 2 starts to respond at a higher photon energy than
cell 1 and the quantum-efficiency ratio eta2/eta1 never falls with photon energy.
Then R(T) rises from 0 to a finite limit.
Symbols: E photon energy (eV), eta quantum efficiency, J current density (A/cm2),
g = x/(1-exp(-x)) with x = E/kT, S = d ln R/d ln T = <g>_2 - <g>_1, where the
averages are weighted by the photocurrent spectrum of each cell.
A cell is a tuple of (energy, efficiency) nodes joined by straight lines;
its response is zero outside the table.
"""
from functools import lru_cache
from math import factorial
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

K_EV = const.k / const.e
PREFACTOR = 2*np.pi*const.e**4 / (const.h**3*const.c**2) * 1e-4  # A/cm2/eV^3

LOW_GAP = ((0.55, 0.0), (0.60, 0.60), (0.70, 0.75), (1.00, 0.78),
           (1.40, 0.70), (2.00, 0.50), (3.00, 0.20))
HIGH_GAP = ((0.75, 0.0), (0.80, 0.65), (0.90, 0.80), (1.20, 0.85),
            (1.60, 0.78), (2.00, 0.64), (3.00, 0.26))


def spectral_current(energy, temperature):
    """Blackbody hemispherical photon flux times charge, A/cm2/eV."""
    x = energy / (K_EV*temperature)
    return PREFACTOR * energy**2 * np.exp(-x) / (-np.expm1(-x))


@lru_cache(maxsize=None)
def response_grid(cell, nodes):
    """Gauss-Legendre energies and efficiency-weighted weights."""
    z, w = np.polynomial.legendre.leggauss(nodes)
    energies, weights = [], []
    for (ea, ha), (eb, hb) in zip(cell[:-1], cell[1:]):
        energies.append(0.5*(ea + eb) + 0.5*(eb - ea)*z)
        weights.append(0.5*(eb - ea)*w*(0.5*(ha + hb) + 0.5*(hb - ha)*z))
    return np.concatenate(energies), np.concatenate(weights)


def photocurrent(cell, temperature, nodes=24, emissivity=None):
    """Return J for unit view factor, mean g, and mean photon energy."""
    energy, weight = response_grid(cell, nodes)
    part = weight*spectral_current(energy, temperature)
    if emissivity is not None:
        part = part*emissivity(energy)
    x = energy / (K_EV*temperature)
    total = part.sum()
    return (total, (part*x/(-np.expm1(-x))).sum()/total,
            (part*energy).sum()/total)


def ratio_and_slope(cell_1, cell_2, temperature, nodes=24):
    j1, g1, _ = photocurrent(cell_1, temperature, nodes)
    j2, g2, _ = photocurrent(cell_2, temperature, nodes)
    return j2/j1, g2 - g1


def hot_limit(cell_1, cell_2):
    e1, w1 = response_grid(cell_1, 24)
    e2, w2 = response_grid(cell_2, 24)
    return (e2*w2).sum()/(e1*w1).sum()


@lru_cache(maxsize=None)
def unique_root_certified(cell_1, cell_2):
    """Finite node check that eta2/eta1 is nondecreasing.

    Valid if both efficiencies are linear between neighbouring merged nodes;
    a table that ends at a nonzero value inside the other's range can break this.
    """
    energy = np.array(sorted({p[0] for p in cell_1 + cell_2}))
    eta1 = np.interp(energy, *zip(*cell_1), left=0.0, right=0.0)
    eta2 = np.interp(energy, *zip(*cell_2), left=0.0, right=0.0)
    cross = eta2[1:]*eta1[:-1] - eta2[:-1]*eta1[1:]
    return bool(cell_2[0][0] > cell_1[0][0] and np.all(eta1[1:-1] > 0)
                and np.all(cross >= -1e-12))


def recover_temperature(ratio, cell_1=LOW_GAP, cell_2=HIGH_GAP,
                        cold=800.0, hot=2500.0, nodes=24):
    """Bracketed Newton search in 1/T; returns T and the iteration history."""
    if not unique_root_certified(cell_1, cell_2):
        raise ValueError("uniqueness is not certified")
    if not 0 < ratio < hot_limit(cell_1, cell_2):
        raise ValueError("ratio lies outside the attainable range")
    while ratio_and_slope(cell_1, cell_2, hot, nodes)[0] < ratio:
        hot *= 1.5
    while ratio_and_slope(cell_1, cell_2, cold, nodes)[0] > ratio:
        cold /= 1.5
    u_small, u_large = 1/hot, 1/cold
    u, old_residual, history = 0.5*(u_small + u_large), np.inf, []
    for _ in range(200):
        model, slope = ratio_and_slope(cell_1, cell_2, 1/u, nodes)
        residual = np.log(model/ratio)
        history.append((1/u, residual))
        if abs(residual) < 1e-11*slope or u_large - u_small < 1e-14*u:
            return 1/u, history
        if residual > 0:
            u_small = u
        else:
            u_large = u
        newton = u*(1 + residual/slope)
        accept = (u_small < newton < u_large
                  and abs(residual) <= 0.5*abs(old_residual))
        u = newton if accept else 0.5*(u_small + u_large)
        old_residual = residual
    raise RuntimeError("no convergence")


def series_current(cell, temperature):
    """Independent current: closed segment integrals of the Bose series."""
    kt = K_EV*temperature
    m = np.arange(1, 101)

    def tail(n, x):
        poly = sum(factorial(n)/factorial(n-k)*x**(n-k)/m**(k+1.0)
                   for k in range(n+1))
        return np.sum(np.exp(-m*x)*poly)

    total = 0.0
    for (ea, ha), (eb, hb) in zip(cell[:-1], cell[1:]):
        b = (hb - ha)/(eb - ea)
        a = ha - b*ea
        total += a*kt**3*(tail(2, ea/kt) - tail(2, eb/kt))
        total += b*kt**4*(tail(3, ea/kt) - tail(3, eb/kt))
    return PREFACTOR*total


def series_ratio(temperature, cell_1=LOW_GAP, cell_2=HIGH_GAP):
    return series_current(cell_2, temperature)/series_current(cell_1, temperature)


# Radiation law and photocurrent integral
T_TRUE, EMISSIVITY, VIEW = 1480.0, 0.80, 0.30
power = quad(lambda e: e*spectral_current(e, T_TRUE), 1e-9, 60*K_EV*T_TRUE,
             epsabs=0, epsrel=1e-10, limit=200)[0]*1e4
assert abs(power/(const.sigma*T_TRUE**4) - 1) < 1e-7
for cell in (LOW_GAP, HIGH_GAP):
    for temp in (600.0, 1480.0, 3000.0):
        assert abs(photocurrent(cell, temp)[0]/series_current(cell, temp)-1) < 1e-8

# Logarithmic slope: averages, finite difference, and double integral
ratio_true, slope = ratio_and_slope(LOW_GAP, HIGH_GAP, T_TRUE)
step = 1e-3
slope_fd = np.log(series_ratio(T_TRUE*np.exp(step)) /
                  series_ratio(T_TRUE*np.exp(-step)))/(2*step)
assert abs(slope_fd/slope - 1) < 1e-5
edges = np.linspace(0.55, 3.0, 1226)
mid = 0.5*(edges[1:] + edges[:-1])
eta_1 = np.interp(mid, *zip(*LOW_GAP))
eta_2 = np.interp(mid, *zip(*HIGH_GAP), left=0.0)
p = eta_1*spectral_current(mid, T_TRUE)
p /= p.sum()
r = eta_2/eta_1
x_mid = mid/(K_EV*T_TRUE)
g = x_mid/(-np.expm1(-x_mid))
slope_pair = 0.5*np.sum(np.outer(p, p)*(r[:, None]-r)*(g[:, None]-g))/np.sum(p*r)
assert abs(slope_pair/slope_fd - 1) < 2e-3

# Monotonicity for the example and for random certified pairs
assert unique_root_certified(LOW_GAP, HIGH_GAP)
scan = [ratio_and_slope(LOW_GAP, HIGH_GAP, t)[0] for t in np.geomspace(200, 2e4, 80)]
assert np.all(np.diff(scan) > 0)
rng = np.random.default_rng(7)
for _ in range(30):
    nodes_e = np.linspace(0.5, 3.0, 8)
    h1 = rng.uniform(0.1, 0.9, 8)
    rising = np.concatenate(([0.0], np.cumsum(rng.uniform(0, 0.15, 6))))
    c1 = tuple(zip(nodes_e, h1))
    c2 = tuple(zip(nodes_e[1:], h1[1:]*rising))
    assert unique_root_certified(c1, c2)
    values = [series_ratio(t, c1, c2) for t in (600., 1200., 2400., 4800.)]
    assert np.all(np.diff(values) > 0)

# Cold and hot limits
limit = hot_limit(LOW_GAP, HIGH_GAP)
assert abs(ratio_and_slope(LOW_GAP, HIGH_GAP, 1e8)[0]/limit - 1) < 1e-3
t_cold = 0.002/K_EV
onset = [(c[1][1]-c[0][1])/(c[1][0]-c[0][0])*c[0][0]**2 for c in (LOW_GAP, HIGH_GAP)]
cold_formula = onset[1]/onset[0]*np.exp(-(HIGH_GAP[0][0]-LOW_GAP[0][0])/0.002)
assert abs(ratio_and_slope(LOW_GAP, HIGH_GAP, t_cold)[0]/cold_formula - 1) < 0.01

# Different gaps without the efficiency condition: two possible temperatures
TRAP_1 = ((0.50, 0.0), (0.51, 0.8), (0.54, 0.8), (0.55, 0.02),
          (1.15, 0.02), (1.20, 0.8), (3.00, 0.8))
TRAP_2 = ((0.70, 0.0), (0.71, 0.8), (0.89, 0.8), (0.90, 0.0))
assert not unique_root_certified(TRAP_1, TRAP_2)
peak = minimize_scalar(lambda t: -ratio_and_slope(TRAP_1, TRAP_2, t)[0],
                       bounds=(500, 5000), method="bounded").x
trap_cold = 0.75*peak
trap_ratio = ratio_and_slope(TRAP_1, TRAP_2, trap_cold)[0]
trap_hot = brentq(lambda t: ratio_and_slope(TRAP_1, TRAP_2, t)[0]-trap_ratio,
                  peak, 1e5, xtol=1e-9)
assert trap_hot > 1.1*peak
assert abs(series_ratio(trap_hot, TRAP_1, TRAP_2) /
           series_ratio(trap_cold, TRAP_1, TRAP_2) - 1) < 1e-7

# Inversion of independently generated data, also outside the first bracket
for hidden in (400.0, 1000.0, 1480.0, 2300.0, 5000.0):
    found = recover_temperature(series_ratio(hidden))[0]
    assert abs(found/hidden - 1) < 1e-7
try:
    recover_temperature(1.01*limit)
    rejected = False
except ValueError:
    rejected = True
assert rejected

# Meter readings and recovered temperature
factor = EMISSIVITY*VIEW
current_1 = factor*series_current(LOW_GAP, T_TRUE)
current_2 = factor*series_current(HIGH_GAP, T_TRUE)
read_1, read_2 = round(current_1, 4), round(current_2, 4)
read_ratio = read_2/read_1
t_found, history = recover_temperature(read_ratio)
t_reference = brentq(lambda t: series_ratio(t)-read_ratio, 800, 2500, xtol=1e-10)
assert abs(t_found - t_reference) < 1e-5
rounding_bound = T_TRUE*(5e-5/read_1 + 5e-5/read_2)/slope
assert abs(t_found - T_TRUE) < 1.01*rounding_bound
factor_found = read_1/photocurrent(LOW_GAP, t_found)[0]
assert abs(factor_found/factor - 1) < 0.002
quadrature_shift = recover_temperature(read_ratio, nodes=6)[0] - t_found
assert abs(quadrature_shift) < 0.01
halvings = int(np.ceil(np.log2((1/800-1/2500)*t_found/1e-11)))
t_single = brentq(lambda t: 1.2*factor*series_current(LOW_GAP, t)-current_1, 800, 2500)


def temperature_error(ratio):
    return recover_temperature(ratio)[0] - T_TRUE


# Emissivity slope: full inversion against first-order estimate
tilt = -0.10
eps = lambda e: EMISSIVITY*(1 + tilt*(e - 1.0))
tilted_ratio = (photocurrent(HIGH_GAP, T_TRUE, emissivity=eps)[0] /
                photocurrent(LOW_GAP, T_TRUE, emissivity=eps)[0])
tilt_error = temperature_error(tilted_ratio)
_, g1, mean_e1 = photocurrent(LOW_GAP, T_TRUE)
_, g2, mean_e2 = photocurrent(HIGH_GAP, T_TRUE)
tilt_estimate = T_TRUE*tilt*(mean_e2 - mean_e1)/slope
assert abs(tilt_error/tilt_estimate - 1) < 0.05
assert 0 < slope < g1

# Independent random current errors
noise = 0.005
draws = rng.normal(size=(1500, 2))*noise
samples = [recover_temperature(ratio_true*(1+d[1])/(1+d[0]))[0] for d in draws]
noise_sample = np.std(samples, ddof=1)
noise_formula = T_TRUE*np.sqrt(2)*noise/slope
assert abs(noise_sample/noise_formula - 1) < 0.08  # finite sample of 1500

# Neglected effects: temperature errors from complete inversions, others as ratios
heating, gap_rate = 20.0, 0.0003
moved = lambda cell: tuple((e - heating*gap_rate, h) for e, h in cell)
both_hot = temperature_error(series_ratio(T_TRUE, moved(LOW_GAP), moved(HIGH_GAP)))
one_hot = temperature_error(series_ratio(T_TRUE, moved(LOW_GAP), HIGH_GAP))
spread = 50.0
mixed_ratio = (sum(series_current(HIGH_GAP, T_TRUE+s) for s in (-spread, spread)) /
               sum(series_current(LOW_GAP, T_TRUE+s) for s in (-spread, spread)))
mixed_error = temperature_error(mixed_ratio)
reflect_1, reflect_2 = 0.15, 0.10
facing = (1-(1-EMISSIVITY)*reflect_1)/(1-(1-EMISSIVITY)*reflect_2)
reflection_error = temperature_error(ratio_true*facing)
series_resistance, dark_1, dark_2, cell_temp = 0.03, 1e-4, 1e-7, 300.0


def terminal_current(light, dark):
    return brentq(lambda j: light - j - dark*np.expm1(
        j*series_resistance/(K_EV*cell_temp)), 0, light, xtol=1e-14)


resistance_error = temperature_error(terminal_current(current_2, dark_2) /
                                     terminal_current(current_1, dark_1))
ambient = (1-VIEW)*series_current(LOW_GAP, 300.0)/current_1
above_table = quad(lambda e: spectral_current(e, T_TRUE), 3.0, 8.0,
                   epsabs=0)[0]/series_current(HIGH_GAP, T_TRUE)
thermal_length = const.hbar*const.c/(const.k*T_TRUE)*1e6

for label, cell in (("Cell 1", LOW_GAP), ("Cell 2", HIGH_GAP)):
    print(label, "energies (eV):", *[f"{e:.2f}" for e, h in cell])
    print(label, "efficiencies (1):", *[f"{h:.2f}" for e, h in cell])
print(f"True temperature: {T_TRUE:.1f} K")
print(f"Emissivity, view factor: {EMISSIVITY:.2f}, {VIEW:.2f} (1)")
print(f"Thermal energy kT: {K_EV*T_TRUE:.5f} eV")
print(f"Current readings 1, 2: {read_1:.4f}, {read_2:.4f} A/cm2")
print(f"Measured ratio J2/J1: {read_ratio:.7f} (1)")
print(f"Hot limit of ratio: {limit:.5f} (1)")
print(f"Mean photon energies 1, 2: {mean_e1:.4f}, {mean_e2:.4f} eV")
print(f"Mean g in cells 1, 2: {g1:.4f}, {g2:.4f} (1)")
print(f"S from averages: {slope:.5f} (1)")
print(f"S from finite difference: {slope_fd:.5f} (1)")
print(f"S from double integral: {slope_pair:.5f} (1)")
print("Initial bracket: 800 to 2500 K")
for number, (temp, residual) in enumerate(history, 1):
    print(f"Iteration {number}: T={temp:.6f} K, ln residual={residual:.2e}")
print(f"Recovered temperature: {t_found:.4f} K")
print(f"Reading-rounding error bound: {rounding_bound:.4f} K")
print(f"Recovered emissivity*view factor: {factor_found:.5f} (1)")
print(f"Bisections for relative width 1e-11: {halvings}")
print(f"Quadrature shift, 6 vs 24 nodes: {quadrature_shift:.2e} K")
print(f"One-cell T, factor assumed 20% high: {t_single:.2f} K")
print(f"T error per +1% ratio error: {temperature_error(1.01*ratio_true):.2f} K")
print(f"Current noise, each cell: {100*noise:.2f} %")
print(f"T noise, formula: {noise_formula:.2f} K")
print(f"T noise, 1500 inversions: {noise_sample:.2f} K")
print(f"Emissivity slope (relative): {tilt:.2f} 1/eV")
print(f"Its T error, full / estimate: {tilt_error:.2f} / {tilt_estimate:.2f} K")
print(f"Cell heating, gap fall: {heating:.0f} K, {1000*heating*gap_rate:.1f} meV")
print(f"T error, both cells heated: {both_hot:.2f} K")
print(f"T error, only cell 1 heated: {one_hot:.2f} K")
print(f"T error, half at -{spread:.0f} K, half at +{spread:.0f} K: {mixed_error:.2f} K")
print(f"Cell reflectances 1, 2: {reflect_1:.2f}, {reflect_2:.2f} (1)")
print(f"T error, facing-plate reflections: {reflection_error:.2f} K")
print(f"Series resistance: {series_resistance:.3f} ohm cm2")
print(f"Dark currents 1, 2: {dark_1:.0e}, {dark_2:.0e} A/cm2")
print(f"T error, series resistance: {resistance_error:.3f} K")
print(f"300 K ambient / current 1: {ambient:.2e} (1)")
print(f"Flux above 3 eV / cell-2 response: {above_table:.2e} (1)")
print(f"Thermal length hbar*c/kT: {thermal_length:.3f} um")
print(f"Counterexample ratio peak: {peak:.1f} K")
print(f"Counterexample shared ratio: {trap_ratio:.5f} (1)")
print(f"Its two temperatures: {trap_cold:.1f}, {trap_hot:.1f} K")
print("OK")
```

Printed output:

```
Cell 1 energies (eV): 0.55 0.60 0.70 1.00 1.40 2.00 3.00
Cell 1 efficiencies (1): 0.00 0.60 0.75 0.78 0.70 0.50 0.20
Cell 2 energies (eV): 0.75 0.80 0.90 1.20 1.60 2.00 3.00
Cell 2 efficiencies (1): 0.00 0.65 0.80 0.85 0.78 0.64 0.26
True temperature: 1480.0 K
Emissivity, view factor: 0.80, 0.30 (1)
Thermal energy kT: 0.12754 eV
Current readings 1, 2: 1.9361, 0.7030 A/cm2
Measured ratio J2/J1: 0.3631011 (1)
Hot limit of ratio: 1.16261 (1)
Mean photon energies 1, 2: 0.7636, 0.9521 eV
Mean g in cells 1, 2: 6.0091, 7.4716 (1)
S from averages: 1.46255 (1)
S from finite difference: 1.46255 (1)
S from double integral: 1.46255 (1)
Initial bracket: 800 to 2500 K
Iteration 1: T=1212.121212 K, ln residual=-3.27e-01
Iteration 2: T=1476.938357 K, ln residual=-3.04e-03
Iteration 3: T=1480.006343 K, ln residual=-3.85e-07
Iteration 4: T=1480.006733 K, ln residual=-6.11e-15
Recovered temperature: 1480.0067 K
Reading-rounding error bound: 0.0981 K
Recovered emissivity*view factor: 0.23999 (1)
Bisections for relative width 1e-11: 37
Quadrature shift, 6 vs 24 nodes: 1.35e-07 K
One-cell T, factor assumed 20% high: 1436.22 K
T error per +1% ratio error: 10.14 K
Current noise, each cell: 0.50 %
T noise, formula: 7.16 K
T noise, 1500 inversions: 7.15 K
Emissivity slope (relative): -0.10 1/eV
Its T error, full / estimate: -18.56 / -19.08 K
Cell heating, gap fall: 20 K, 6.0 meV
T error, both cells heated: 3.35 K
T error, only cell 1 heated: -30.51 K
T error, half at -50 K, half at +50 K: 9.48 K
Cell reflectances 1, 2: 0.15, 0.10 (1)
T error, facing-plate reflections: -10.30 K
Series resistance: 0.030 ohm cm2
Dark currents 1, 2: 1e-04, 1e-07 A/cm2
T error, series resistance: 0.442 K
300 K ambient / current 1: 8.18e-09 (1)
Flux above 3 eV / cell-2 response: 4.11e-07 (1)
Thermal length hbar*c/kT: 1.547 um
Counterexample ratio peak: 1859.4 K
Counterexample shared ratio: 0.97683 (1)
Its two temperatures: 1394.6, 2505.8 K
OK
```
